# The Lennard-Jones 9-3 Wall Potential and Its Minimum

## 1. What scaling fixes

A molecule sits at height $z>0$ above the flat edge of a solid that fills the half-space below. It interacts with each site of the solid through the Lennard-Jones 12-6 energy

$$u(r)=4\epsilon\left[\left(\frac{\sigma}{r}\right)^{12}-\left(\frac{\sigma}{r}\right)^{6}\right].$$

Here $r$ is the distance between molecule and site, $\epsilon$ is the depth of the pair well and $\sigma$ is the distance at which $u=0$. Three assumptions define the model: the molecule is a sphere with a single centre, pair energies add, and the sites are smeared into a uniform number density $\rho$ with a sharp edge.

Consider one power, $r^{-n}$, summed over the solid. The half-space has no length of its own, so $z$ is the only length in the integral. If all distances are measured in units of $z$, the volume element contributes $z^3$ and the integrand $z^{-n}$. The result is a pure number times $z^{3-n}$. The twelfth power therefore becomes a ninth, and the sixth becomes a third:

$$V(z)=\rho\sigma^3\epsilon\left[A\left(\frac{\sigma}{z}\right)^9-B\left(\frac{\sigma}{z}\right)^3\right],$$

with positive numbers $A$ and $B$. Setting $V'(z)=0$ gives $9A(\sigma/z)^9=3B(\sigma/z)^3$, or $z=(3A/B)^{1/6}\sigma$. The position of the minimum thus cannot depend on $\epsilon$ or $\rho$, which multiply the whole function. What remains is to find $A$ and $B$.

## 2. One plane of the solid

Take a thin layer of thickness $dh$ at perpendicular distance $h$ from the molecule. A ring of radius $R$ in this layer has area $2\pi R\,dR$ and lies at distance $r=\sqrt{R^2+h^2}$. For a power $n>2$, substitute $s=R^2+h^2$, so that $ds=2R\,dR$:

$$\int_0^\infty \frac{2\pi R\,dR}{(R^2+h^2)^{n/2}}
=\pi\int_{h^2}^{\infty}s^{-n/2}\,ds
=\frac{2\pi}{n-2}\,h^{2-n}.$$

This is $\pi/(5h^{10})$ for $n=12$ and $\pi/(2h^4)$ for $n=6$. The layer contributes $w(h)\,dh$ to the energy, where

$$w(h)=4\pi\epsilon\rho\left[\frac{\sigma^{12}}{5h^{10}}-\frac{\sigma^6}{2h^4}\right].$$

A single plane therefore gives a 10-4 potential. Its own minimum follows from

$$w'(h)=4\pi\epsilon\rho\left[-\frac{2\sigma^{12}}{h^{11}}+\frac{2\sigma^6}{h^5}\right]=0,$$

which gives $h=\sigma$. This is the limit of a solid one plane thick, and it will serve for comparison.

## 3. The half-space

The layers of the solid lie at distances from $h=z$ to infinity:

$$V(z)=\int_z^\infty w(h)\,dh.$$

The two integrals needed are

$$\int_z^\infty\frac{dh}{h^{10}}=\frac{1}{9z^9},\qquad
\int_z^\infty\frac{dh}{h^4}=\frac{1}{3z^3}.$$

Hence

$$V(z)=4\pi\epsilon\rho\left[\frac{\sigma^{12}}{45z^9}-\frac{\sigma^6}{6z^3}\right].$$

Take out the factor $4\pi/6=2\pi/3$. The repulsive coefficient left inside the bracket is $6/45=2/15$, so

$$\boxed{V(z)=\frac{2\pi}{3}\rho\sigma^3\epsilon\left[\frac{2}{15}\left(\frac{\sigma}{z}\right)^9-\left(\frac{\sigma}{z}\right)^3\right].}$$

The depth integral converges at large $h$ only for $n>3$, which both powers satisfy. The strong repulsion at $r=0$ causes no difficulty, because no part of the solid is closer than $z$.

Far from the wall the attraction dominates and $V\approx-(2\pi/3)\rho\epsilon\sigma^6/z^3$. It falls off more slowly than the pair attraction because the amount of solid at comparable distances grows as $z^3$. For a real solid this law ignores retardation. In London's model with excitation energies of 12 to 20 eV, retardation weakens the attraction by about 1% at 1 nm and by 16 to 28% at 10 nm. Close to the edge the repulsion grows as $z^{-9}$. There the smooth edge is a poor picture, since the molecule can resolve individual atoms.

## 4. The minimum

In the depth integral $z$ appears only as the lower limit, so

$$V'(z)=-w(z)=\frac{2\pi\rho\epsilon\sigma^6}{z^4}\left[1-\frac25\left(\frac{\sigma}{z}\right)^6\right].$$

The factor in front is positive. The bracket increases steadily with $z$, from negative values near the edge to one far away. It vanishes once, and there $V'$ changes from negative to positive. The single stationary point is therefore the global minimum:

$$\boxed{z_m=\left(\frac25\right)^{1/6}\sigma\approx0.858\,\sigma.}$$

The relation $V'=-w$ has a direct meaning. Raising the molecule by $dz$ is equivalent to removing a layer of thickness $dz$ from the surface of the solid. At the minimum this costs nothing, so the layer at the edge must have zero interaction energy with the molecule. The minimum of the wall potential is thus the zero of the 10-4 potential.

A pair has its minimum at $2^{1/6}\sigma\approx1.122\sigma$, a plane at $\sigma$, and a half-space at $0.858\sigma$. At $z=\sigma$ the outermost layer exerts no force, while every deeper layer lies beyond its own minimum and attracts. The molecule is pulled closer until repulsion from the near layers balances this attraction.

For the depth, use $(\sigma/z_m)^6=5/2$, so that $(\sigma/z_m)^3=\sqrt{5/2}$. The repulsive term in the bracket of $V$ is

$$\frac{2}{15}\cdot\frac52\sqrt{\frac52}=\frac13\sqrt{\frac52},$$

one third of the attractive term in magnitude. The bracket equals $-\tfrac23\sqrt{5/2}$, and the well depth $D=-V(z_m)$ is

$$D=\frac{4\pi}{9}\sqrt{\frac52}\,\rho\sigma^3\epsilon=\frac{2\sqrt{10}\,\pi}{9}\,\rho\sigma^3\epsilon.$$

The energy itself vanishes where $(2/15)(\sigma/z)^6=1$, at $z=(2/15)^{1/6}\sigma\approx0.715\sigma$.

The curvature governs vibration against the surface. Write $C=2\pi\rho\epsilon\sigma^6$. Since $z_m^6=\tfrac25\sigma^6$,

$$V'=C\left(z^{-4}-z_m^6z^{-10}\right),\qquad V''=C\left(-4z^{-5}+10z_m^6z^{-11}\right).$$

At the minimum $V''=6C/z_m^5$. Integrating $V'$, with $V=0$ at infinity, gives

$$V=C\left(-\frac{1}{3z^3}+\frac{z_m^6}{9z^9}\right),\qquad D=\frac{2C}{9z_m^3}.$$

Dividing the two results gives $V''(z_m)=27D/z_m^2$.

## 5. Where the edge lies

A crystal has planes of nuclei, not an edge. Let the planes be a distance $d$ apart, each smeared only within itself. If each plane represents a slab of thickness $d$ centred on it, the edge lies $d/2$ above the top plane.

The energy of the stack is then the midpoint sum $S=d\sum_j w(h_j)$, with $h_j=z+d/2+jd$ and $j=0,1,2,\ldots$ To find its error, expand $w$ about the centre of each slab. The linear term integrates to zero, and the quadratic term gives

$$\int_{\text{slab}}w\,dh\approx d\,w(h_j)+\frac{d^3}{24}w''(h_j).$$

Sum over slabs and replace $d\sum_j w''(h_j)$ by $\int_z^\infty w''\,dh=-w'(z)$. Since $w'=-V''$, this integral equals $V''(z)$, and

$$S\approx V(z)-\frac{d^2}{24}V''(z).$$

If the edge were placed on the top plane, all planes would be closer to the molecule by $d/2$. The energy would change by about $-(d/2)V'(z)$, an error of first order in $d$ wherever $V'\ne0$. Direct sums at $z=1.2\sigma$, with $\rho$ held fixed and the parameters of Section 6, show the difference. Halving $d$ from 0.04 to 0.02 nm reduces the error by a factor of 4.01 with the shifted edge and 2.05 with the unshifted one.

The formula also predicts what separate planes do to the well. Since $V''(z_m)>0$, they deepen it. Differentiating once more gives

$$V'''(z_m)=C(20-110)z_m^{-6}=-\frac{90C}{z_m^6}=-\frac{15}{z_m}V''(z_m).$$

The stationary point of $S$ is displaced by $\delta z\approx(d^2/24)\,V'''/V''=-15d^2/(24z_m)$, towards the solid.

## 6. Example: a precursor molecule on a fluoride surface

In vapour deposition a precursor molecule may be held weakly at a surface before it reacts. The parameters here lie in the regime of silane on cold CaF$_2$(111), a surface that ends in fluorine. Take $\sigma=0.35$ nm and $\epsilon=10$ meV for the interaction with each fluorine site. These are round illustrative values, not a fitted force field.

In CaF$_2$ the fluorine sites form a simple cubic lattice whose spacing is half the cubic constant. With a rough constant of 0.55 nm, the spacing is $a=0.275$ nm and

$$\rho=\frac1{a^3}=48.1\ \text{nm}^{-3},\qquad
d=\frac{a}{\sqrt3}=0.159\ \text{nm}.$$

The second result follows because site $a(i,j,k)$ has height $a(i+j+k)/\sqrt3$ along the (111) normal. Calcium is left out at first.

The dimensionless density is $\rho\sigma^3=2.06$, and the energy prefactor is $(2\pi/3)(2.06)(10\ \text{meV})=43.2$ meV. Therefore

$$z_m=0.858\times0.35\ \text{nm}=0.300\ \text{nm},$$

$$D=43.2\ \text{meV}\times\frac23\sqrt{\frac52}=45.5\ \text{meV}=4.39\ \text{kJ/mol}.$$

At the minimum the attraction is $-68.3$ meV and the repulsion $+22.8$ meV. The energy crosses zero at 0.250 nm. At 0.50 nm, $(\sigma/z)^3=0.343$ and the bracket is $0.005-0.343=-0.338$, so $V=-14.6$ meV. At 1.00 nm only $-1.9$ meV remains.

The nuclear height above the top fluorine plane is $z_m+d/2=0.380$ nm. This is the consistent way to refer the continuum result to the nuclei, and it is accurate when $d\ll\sigma$. Here $d=0.45\sigma$ and it overshoots: by the argument of Section 4, a stack of smeared planes has its minimum less than $\sigma=0.350$ nm above the top plane.

## 7. What the smooth wall leaves out

**Separate planes.** Minimizing the sum of 10-4 energies numerically at the actual spacing puts the molecule 0.340 nm above the top plane, with a well depth of 57.3 meV. The well is 26% deeper than the continuum value and 0.040 nm closer. The leading formulas of Section 5 give 14 meV of deepening at fixed height and a displacement of $-0.052$ nm. They have the right signs but overestimate both effects, because $d$ is not small compared with $z_m$. At the fixed height of 0.380 nm the true deepening is only 4 meV; the rest of the 12 meV comes from moving inward.

**Separate atoms.** Explicit sums over fluorine sites within 5 nm of a surface point, minimized in height at three lateral positions, give:

| Position | Height above top F plane | Depth |
|---|---:|---:|
| Above a top F | 0.367 nm | 48.1 meV |
| Above a second-plane F | 0.303 nm | 72.1 meV |
| Above a Ca | 0.303 nm | 72.0 meV |

Sites beyond 5 nm deepen each entry by about 0.05 meV, which turns the first depth into 48.2 meV. The position above a top F is a minimum in height only; laterally it is a maximum. The last two positions are hollows among three top fluorines. Each of these is $a\sqrt{2/3}=0.225$ nm away laterally, so the nearest distance is $\sqrt{0.303^2+0.225^2}=0.377$ nm. Above a top fluorine it is 0.367 nm. The molecule keeps a similar distance from its nearest neighbours, but it can sit lower in a hollow. The two hollows differ only in the deeper planes, hence their nearly equal energies. The 24 meV spread among the three positions is about half of $D$, and no function of $z$ alone can describe it.

**Calcium.** Assign rough polarizability volumes of 0.0010 nm$^3$ to fluorine and 0.0005 nm$^3$ to calcium, and scale the $r^{-6}$ attraction in proportion. With the molecule fixed at the deepest fluorine site, the calcium sum adds $-22$ meV. This estimate includes no repulsion from calcium and no new adjustment of height.

**Ionic field.** Charges of $+2e$ on calcium and $-e$ on fluorine, at ideal unrelaxed positions, produce fields of 0.5, 0.3 and 1.4 V/nm at the three tabulated positions, the largest above Ca. For a molecular polarizability volume $\alpha'=0.005$ nm$^3$, the induction energy $-\tfrac12(4\pi\varepsilon_0)\alpha'E^2$ is $-3.4$ meV at the largest field. This treats the molecule as a point, which is a poor approximation here: the field changes about sixfold over 0.1 nm of height, less than a Si–H bond length. A Hartree–Fock charge density of silane placed among the same point charges at the hollow heights has a static electrostatic energy of tens of meV, of either sign depending on orientation. The point value is therefore not the size of the ionic effect.

**Failure of pair additivity.** Three mutually polarizable bodies have the Axilrod–Teller energy

$$C_9\,\frac{1+3\cos\gamma_1\cos\gamma_2\cos\gamma_3}{(r_{12}r_{23}r_{31})^3},$$

where the $\gamma_i$ are the angles of their triangle. London's model with a common excitation energy $I$ gives $C_6=\tfrac34I\alpha_M\alpha_F$ and $C_9=\tfrac9{16}I\alpha_M\alpha_F^2$ for one molecule $M$ and two fluorines $F$, with all $\alpha$ polarizability volumes. Hence $C_9=\tfrac34\alpha_FC_6$, where $C_6=4\epsilon\sigma^6$. Summing over fluorine pairs within 2.4 nm of the molecule at the deepest site gives $+6.0$ meV. This is only the leading term: the same London model solved to all orders as coupled dipoles gives about $+4$ meV for fluorine alone and $+7$ to $+8$ meV with calcium included.

**Motion.** For a mass of 32 u, the harmonic zero-point energy $\tfrac12\hbar\sqrt{V''(z_m)/m}$ in the continuum well is 2.1 meV. A finite-difference solution of the Schrödinger equation in the same well also gives 2.1 meV. Thermal motion also changes the mean height. At 100 K the classical Boltzmann mean height, taken between 0.20 and 1.00 nm, is 0.350 nm, which is 0.049 nm above $z_m$. This mean depends on the chosen upper limit, because a molecule that can leave the surface has no finite mean height in unlimited space.

## 8. Reading the result beside the real case

The cubic constant and the mass are close to those of the real materials; the pair parameters are much less certain. Inserting $C_6=4\epsilon\sigma^6$ and the stated polarizabilities into London's formula requires $I\approx20$ eV. That is high for a typical electronic excitation energy, so on this crude estimate the chosen attraction is generous. Among the corrections sized in Section 7 for a point molecule, the smooth, fluorine-only wall changes the well depth most. Above a second-plane F, the deepest site of the fluorine-only sum, the atomic sum, calcium and three-body terms together give $-72.1-22.3+6.0=-88$ meV, about twice the continuum depth. Above Ca the same terms give $-72.0-24.6+6.0=-91$ meV, or $-94$ meV with induction, which reverses the order of the two hollows. That order is not settled. A calcium repulsion with the same $\sigma$ raises the two sums to $-85$ and $-83$ meV, and induction then favours the Ca site by less than 2 meV. If $\epsilon$ had been fitted to adsorption data, part of these corrections would already be contained in it and should not be added again.

Temperature limits the use of the picture. In the continuum well $D/k_BT$ is 5.3 at 100 K but only 1.8 at 300 K, so at room temperature the minimum is a weak preference rather than a lasting position. Even at 100 K, with a vibration frequency near $10^{12}$ s$^{-1}$, the estimate $\nu^{-1}e^{D/k_BT}$ gives a residence time of only about 0.2 ns in the continuum well. With the corrected depth of 88 meV the same estimate gives about 30 ns at 100 K, and $D/k_BT$ is 3.4 at 300 K. Silane deposition by heat alone runs hotter still. Real surfaces also have steps, defects and reactive sites, where a chemical bond can outweigh the energies considered here. These have not been sized, and the shape and orientation of silane only roughly.

The value $(2/5)^{1/6}\sigma$ is thus a property of the uniform half-space. For a crystal of equally spaced, equally dense planes with $d\ll\sigma$ it estimates the height, measured from an edge half a plane spacing above the top nuclei. For unequal spacings the edge lies half a period above the density-weighted mean height of the planes in the repeating unit. When $d$ approaches $\sigma$ the estimate fails, and the minimum of a smeared stack tends to $\sigma$ above the top plane. In this example the three tabulated heights lie 0.01 to 0.08 nm below $z_m+d/2$.

Numbers in the example were calculated in double precision.
